# No-ionization probability at fixed mean gain in a uniform avalanche layer: test program

```python
"""
Result under test: one electron enters a uniform avalanche layer and crosses it.
At mean gain M the probability P0 that it never ionizes is
    1/M               if only electrons ionize,
    exp(-(1 - 1/M))   if electrons and holes have equal coefficients,
    (k + (1-k)/M)**(1/(1-k))   for hole/electron coefficient ratio k.
Symbols: a, b = electron and hole ionization coefficients times layer width;
d = dead space divided by layer width; gain = 1 + number of ionizations.
Lengths inside the functions are in units of the layer width.
The material numbers are rough, round values in the regime of 4H-SiC, where
holes are the strong ionizers: there the carrier names are to be exchanged.
The coefficient ratios 0.1 and 0.5 are illustrative; the weak-to-strong ratio
of 4H-SiC at these fields is probably well below 0.1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def survival_formula(mean_gain, k):
    """Derived no-ionization probability at given mean gain."""
    if k == 1:
        return np.exp(-(1 - 1 / mean_gain))
    return (k + (1 - k) / mean_gain) ** (1 / (1 - k))


def simulate(a, b, d, trials):
    """Follow every carrier; return the gain of each avalanche."""
    position = np.zeros(trials)
    is_electron = np.ones(trials, dtype=bool)
    owner = np.arange(trials)
    gain = np.ones(trials)
    while position.size:
        rate = np.where(is_electron, a, b)
        with np.errstate(divide="ignore"):
            path = d + rng.exponential(size=position.size) / rate
        new = position + np.where(is_electron, path, -path)
        hit = (new > 0) & (new < 1)
        new, kind, own = new[hit], is_electron[hit], owner[hit]
        gain += np.bincount(own, minlength=trials)
        # the ionizing carrier continues and one pair is added
        position = np.tile(new, 3)
        is_electron = np.concatenate([kind, kind, ~kind])
        owner = np.tile(own, 3)
    return gain


def check_sample(gain, mean_expected, p0_expected):
    """Five-standard-error comparison of mean gain and of P(gain = 1)."""
    n = gain.size
    p0 = np.mean(gain == 1)
    assert abs(gain.mean() - mean_expected) < 5 * gain.std() / np.sqrt(n)
    assert abs(p0 - p0_expected) < 5 * np.sqrt(p0_expected * (1 - p0_expected) / n)
    return p0


def gain_from_currents(alpha, k):
    """Integrate the electron current back from the exit, total current = 1."""
    def slope(x, jn):
        return alpha(x) * ((1 - k) * jn + k)
    sol = solve_ivp(slope, (1, 0), [1.0], rtol=1e-10, atol=1e-12)
    return 1 / sol.y[0, -1]


def gain_from_renewal(a, b, shift, cells):
    """Mean gain with dead space shift/cells, from coupled renewal equations."""
    h = 1 / cells
    i = np.arange(cells + 1)
    lag = i[None, :] - i[:, None] - shift
    weight = np.where(lag > 0, 1.0, np.where(lag == 0, 0.5, 0.0))
    weight[:, -1] *= 0.5
    weight[lag[:, -1] > 0, -1] = 0.5
    weight[lag[:, -1] == 0, -1] = 0.0

    def kernel(rate):
        matrix = weight * rate * h * np.exp(-rate * h * np.maximum(lag, 0))
        escape = np.exp(-rate * h * np.maximum(cells - i - shift, 0))
        return matrix, escape

    ke, se = kernel(a)
    kh, sh = kernel(b)
    kh, sh = kh[::-1, ::-1], sh[::-1]
    one = np.eye(cells + 1)
    system = np.block([[one - 2 * ke, -ke], [-kh, one - 2 * kh]])
    carriers = np.linalg.solve(system, np.concatenate([se, sh]))
    return (carriers[0] + 1) / 2


# ---------- chosen model parameters ----------
M = 10.0
width_nm = 2000.0
prefactor_cm = 2.0e7       # 1/cm
critical_field = 17.0      # MV/cm
gap_ev = 3.26
reduced_mass = 0.2         # electron masses
permittivity = 9.7
doping_cm3 = 1.0e15
weak_ratio = 0.1
temperature_rise = 100.0   # K
relative_b_per_K = 1.0e-4
thresholds_ev = (5.0, 10.0)
width_cm = width_nm * 1e-7
trials = 100000

print(f"mean gain: {M:.0f}")
print(f"layer width: {width_nm:.0f} nm")
print(f"ionization prefactor A: {prefactor_cm:.1e} 1/cm")
print(f"critical field b: {critical_field:.1f} MV/cm")
print(f"simulated avalanches per case: {trials}")

cases = (("one-carrier", 0, np.log(M)), ("equal", 1, 1 - 1 / M))
fields = {}
for name, k, a in cases:
    p0 = np.exp(-a)
    assert abs(p0 - survival_formula(M, k)) < 1e-12
    assert abs(gain_from_currents(lambda x: a, k) / M - 1) < 1e-6
    assert abs(gain_from_renewal(a, k * a, 0, 600) / M - 1) < 1e-3
    gain = simulate(a, k * a, 0.0, trials)
    sampled = check_sample(gain, M, p0)
    started = gain[gain > 1]
    conditional = (M - p0) / (1 - p0)
    error = started.std() / np.sqrt(started.size)
    assert abs(started.mean() - conditional) < 5 * error
    alpha_cm = a / width_cm
    field = critical_field / np.log(prefactor_cm / alpha_cm)
    fields[name] = field
    print(f"{name}: coefficient times width: {a:.4f}")
    print(f"{name}: ionization coefficient: {alpha_cm:.3e} 1/cm")
    print(f"{name}: field: {field:.3f} MV/cm")
    print(f"{name}: voltage across layer: {field * width_nm * 0.1:.0f} V")
    print(f"{name}: no-ionization probability: {100 * p0:.2f} percent")
    print(f"{name}: same, simulated: {100 * sampled:.2f} percent")
    print(f"{name}: simulated mean gain: {gain.mean():.2f}")
    print(f"{name}: mean gain if started: {conditional:.2f}")
    print(f"{name}: same, simulated: {started.mean():.2f}")

# ---------- arbitrary coefficient ratio ----------
ratios = np.linspace(0, 1, 21)
curve = np.array([survival_formula(M, k) for k in ratios])
assert np.all(np.diff(curve) > 0)
for k in (weak_ratio, 0.5):
    a_needed = brentq(lambda a: 1 / gain_from_currents(lambda x: a, k) - 1 / M,
                      0.5, 2.5)
    assert abs(np.exp(-a_needed) - survival_formula(M, k)) < 1e-6
    check_sample(simulate(a_needed, k * a_needed, 0.0, trials),
                 M, survival_formula(M, k))
    print(f"ratio {k:.1f}: no-ionization probability: "
          f"{100 * survival_formula(M, k):.2f} percent")

# ---------- dead space at unchanged mean gain ----------
for name, k, a in cases:
    for threshold in thresholds_ev:
        dead_nm = threshold / (fields[name] * 0.1)
        shift = round(600 * dead_nm / width_nm)
        cells = round(shift * width_nm / dead_nm)
        d = shift / cells
        a_dead = brentq(lambda r: 1 / gain_from_renewal(r, k * r, shift, cells)
                        - 1 / M, a, 2 * a, xtol=1e-7)
        p0_dead = np.exp(-a_dead * (1 - d))
        if threshold == max(thresholds_ev):
            check_sample(simulate(a_dead, k * a_dead, d, trials), M, p0_dead)
        print(f"{name}, threshold {threshold:.0f} eV: dead space: {dead_nm:.1f} nm")
        print(f"{name}, threshold {threshold:.0f} eV: no-ionization "
              f"probability: {100 * p0_dead:.2f} percent")

# ---------- temperature rise at fixed bias ----------
b_increase = relative_b_per_K * temperature_rise
print(f"temperature rise: {temperature_rise:.0f} K")
print(f"assumed increase of b: {100 * b_increase:.1f} percent")
for name, k, a in cases:
    hot_b = critical_field * (1 + b_increase)
    a_hot = prefactor_cm * width_cm * np.exp(-hot_b / fields[name])
    gain_hot = gain_from_currents(lambda x: a_hot, k)
    assert abs(np.exp(-a_hot) - survival_formula(gain_hot, k)) < 1e-6
    print(f"{name}, heated: mean gain: {gain_hot:.2f}")
    print(f"{name}, heated: no-ionization probability: "
          f"{100 * np.exp(-a_hot):.2f} percent")

# ---------- sloped field from residual doping ----------
field_drop = (const.e * doping_cm3 * 1e6 * width_nm * 1e-9
              / (permittivity * const.epsilon_0)) * 1e-8
print(f"residual doping: {doping_cm3:.0e} 1/cm3")
print(f"field change across layer: {field_drop:.3f} MV/cm")
for name, k, a in cases:
    def local_rate(x):
        f = fields[name] + field_drop * (0.5 - x)
        return prefactor_cm * width_cm * np.exp(-critical_field / f)
    integral = quad(local_rate, 0, 1)[0]
    gain_sloped = gain_from_currents(local_rate, k)
    assert abs(np.exp(-integral) - survival_formula(gain_sloped, k)) < 1e-6
    print(f"{name}: entrance/exit coefficient ratio: "
          f"{local_rate(0) / local_rate(1):.3f}")

# ---------- band-to-band tunnelling, atomic units ----------
# one-band triangular barrier; a two-band barrier with the same mass gives a
# much smaller exponent, about 46.5, and so a much larger factor
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
field_unit = const.physical_constants["atomic unit of electric field"][0]
gap_au = gap_ev / hartree_ev
field_au = fields["one-carrier"] * 1e8 / field_unit
exponent = 4 * np.sqrt(2 * reduced_mass) * gap_au**1.5 / (3 * field_au)
# the same exponent from the decay constant integrated through the barrier
length_au = gap_au / field_au
action = 2 * quad(lambda x: np.sqrt(2 * reduced_mass
                                    * max(gap_au - field_au * x, 0.0)),
                  0, length_au)[0]
assert abs(action / exponent - 1) < 1e-6
print(f"band gap: {gap_ev:.2f} eV")
print(f"tunnelling mass: {reduced_mass:.1f} electron masses")
print(f"tunnelling exponent: {exponent:.1f}")
print(f"tunnelling factor: {np.exp(-exponent):.1e}")

print("all tests passed")
```

Output:

```
mean gain: 10
layer width: 2000 nm
ionization prefactor A: 2.0e+07 1/cm
critical field b: 17.0 MV/cm
simulated avalanches per case: 100000
one-carrier: coefficient times width: 2.3026
one-carrier: ionization coefficient: 1.151e+04 1/cm
one-carrier: field: 2.279 MV/cm
one-carrier: voltage across layer: 456 V
one-carrier: no-ionization probability: 10.00 percent
one-carrier: same, simulated: 9.92 percent
one-carrier: simulated mean gain: 10.02
one-carrier: mean gain if started: 11.00
one-carrier: same, simulated: 11.02
equal: coefficient times width: 0.9000
equal: ionization coefficient: 4.500e+03 1/cm
equal: field: 2.024 MV/cm
equal: voltage across layer: 405 V
equal: no-ionization probability: 40.66 percent
equal: same, simulated: 40.64 percent
equal: simulated mean gain: 9.87
equal: mean gain if started: 16.17
equal: same, simulated: 15.94
ratio 0.1: no-ionization probability: 15.80 percent
ratio 0.5: no-ionization probability: 30.25 percent
one-carrier, threshold 5 eV: dead space: 21.9 nm
one-carrier, threshold 5 eV: no-ionization probability: 8.86 percent
one-carrier, threshold 10 eV: dead space: 43.9 nm
one-carrier, threshold 10 eV: no-ionization probability: 7.75 percent
equal, threshold 5 eV: dead space: 24.7 nm
equal, threshold 5 eV: no-ionization probability: 39.83 percent
equal, threshold 10 eV: dead space: 49.4 nm
equal, threshold 10 eV: no-ionization probability: 38.99 percent
temperature rise: 100 K
assumed increase of b: 1.0 percent
one-carrier, heated: mean gain: 8.47
one-carrier, heated: no-ionization probability: 11.80 percent
equal, heated: mean gain: 5.80
equal, heated: no-ionization probability: 43.71 percent
residual doping: 1e+15 1/cm3
field change across layer: 0.037 MV/cm
one-carrier: entrance/exit coefficient ratio: 1.130
equal: entrance/exit coefficient ratio: 1.167
band gap: 3.26 eV
tunnelling mass: 0.2 electron masses
tunnelling exponent: 78.9
tunnelling factor: 5.4e-35
all tests passed
```
